# How Far an 80 eV Electron Reaches in a 20 eV Excitation: verification in Python

```python
"""
Result under test: an electron of energy E0 = 80 eV that causes a loss of
20 eV acts over the transverse length L = v/omega, about 0.17 nm, which is
comparable with a C-C bond length.
Atomic units inside (hbar = m = e = 1); output in nm and eV.
v: incident speed, w: loss (angular frequency), b: impact parameter,
k0, k1: electron momentum before and after the loss.
Target model: isotropic one-electron oscillator with quantum w; its
transition density is Gaussian-smeared and its oscillator strength is 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize
from scipy.special import k0 as besk0, k1 as besk1, j0, j1, exp1, erf
from pyscf import gto, scf

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
C_AU = 1 / const.fine_structure

E0_eV, loss_eV = 80.0, 20.0
E0, w = E0_eV / HARTREE, loss_eV / HARTREE
v = np.sqrt(2 * E0)
k0, k1 = v, np.sqrt(2 * (E0 - w))
L = v / w
qz = w / v
qmin, qmax = k0 - k1, k0 + k1

# SI evaluation of the same length, starting from joules and kilograms
v_si = np.sqrt(2 * E0_eV * const.e / const.m_e)
w_si = loss_eV * const.e / const.hbar
assert abs(v_si / w_si * 1e9 / (L * BOHR) - 1) < 1e-7

# Fourier components of the passing Coulomb field against time quadrature
for b in (0.5 * L, L, 2 * L):
    perp = 2 * quad(lambda t: b / (b*b + (v*t)**2)**1.5, 0, np.inf,
                    weight="cos", wvar=w)[0]
    para = 2 * quad(lambda t: v*t / (b*b + (v*t)**2)**1.5, 0, np.inf,
                    weight="sin", wvar=w)[0]
    assert abs(perp / (2*w/v**2 * besk1(b/L)) - 1) < 1e-4
    assert abs(para / (2*w/v**2 * besk0(b/L)) - 1) < 1e-4


def p_dipole(b):
    """First-order excitation probability of a point dipole oscillator."""
    return 2*w/v**4 * (besk0(b/L)**2 + besk1(b/L)**2)


# Driven oscillator, integrated in time: energy gain divided by w
def driven(t, y):
    r3 = (L*L + (v*t)**2)**1.5
    return [y[2], y[3], L/r3 - w*w*y[0], v*t/r3 - w*w*y[1]]


T = 300.0
y = solve_ivp(driven, (-T, T), [0, 0, 0, 0], method="DOP853",
              rtol=1e-9, atol=1e-12, max_step=0.5).y[:, -1]
quanta = 0.5 * (y[2]**2 + y[3]**2 + w*w*(y[0]**2 + y[1]**2)) / w
assert abs(quanta / p_dipole(L) - 1) < 3e-3  # finite time window

# Exact recoil: Lorentzian in transverse momentum has width w/v
theta = np.linspace(0, np.pi/2, 91)
Q2 = k0**2 + k1**2 - 2*k0*k1*np.cos(theta)
pt = k1 * np.sin(theta)
root = np.sqrt(np.maximum(k1**2 - pt**2, 0))
smooth = (k0**2 + k1**2 + 2*k0*root) / (4*k0**2)
assert np.allclose(1/Q2, smooth / (pt**2 + qz**2), rtol=1e-6)
assert abs(1/np.sqrt(Q2.min()) - (k0 + k1)/(2*w)) < 1e-8

# Finite-size target: amplitudes from transverse-momentum integrals
x01 = 1 / np.sqrt(2*w)
nodes, weights = np.polynomial.legendre.leggauss(800)
q = 5 * (nodes + 1)
kernel = 5 * weights * np.exp(-(q*q + qz*qz)/(4*w)) / (q*q + qz*qz)


def amplitudes(b):
    qb = np.outer(np.atleast_1d(b), q)
    return (2/v * x01 * (j1(qb) @ (kernel*q*q)),
            2/v * x01 * qz * (j0(qb) @ (kernel*q)))


def p_finite(b):
    a_perp, a_para = amplitudes(b)
    return a_perp**2 + a_para**2


# The same amplitudes from the smeared-dipole potential along the path
def slope(R):
    return (erf(np.sqrt(w)*R)
            - 2*R*np.sqrt(w/np.pi)*np.exp(-w*R*R)) / R**2


for b in (0.7, 1.5, L):
    def V_perp(t):
        R = np.hypot(b, v*t)
        return x01 * slope(R) * b / R

    def V_para(t):
        R = np.hypot(b, v*t)
        return x01 * slope(R) * v*t / R
    ta = 2*quad(V_perp, 0, np.inf, weight="cos", wvar=w)[0]
    tb = 2*quad(V_para, 0, np.inf, weight="sin", wvar=w)[0]
    fa, fb = amplitudes(b)
    assert abs(ta/fa[0] - 1) < 1e-4 and abs(tb/fb[0] - 1) < 1e-4
assert abs(p_finite(L)[0] / p_dipole(L) - 1) < 1e-2

# Total cross-section and distribution over impact parameter
b_grid = np.linspace(0, 40, 1601)
P = p_finite(b_grid)
cumul = cumulative_trapezoid(2*np.pi*b_grid*P, b_grid, initial=0)
sigma = 2*np.pi/(w*v*v) * exp1(w/(2*v*v))
assert abs(cumul[-1]/sigma - 1) < 1e-3
b_median = np.interp(0.5*cumul[-1], cumul, b_grid)


def beyond(b):
    return 1 - np.interp(b, b_grid, cumul) / cumul[-1]


# Born cross-section with exact kinematics, by integration over angle
def dsigma(th):
    Qsq = k0**2 + k1**2 - 2*k0*k1*np.cos(th)
    strength = Qsq/(2*w) * np.exp(-Qsq/(2*w))
    return 2*np.pi*np.sin(th) * k1/k0 * 4/Qsq**2 * strength


sigma_born = 2*np.pi/(w*v*v)*(exp1(qmin**2/(2*w)) - exp1(qmax**2/(2*w)))
assert abs(quad(dsigma, 0, np.pi, limit=200)[0]/sigma_born - 1) < 1e-6

# Deflection by a unit charge: Rutherford angle against a trajectory
deflect = 2*np.arctan(1/(L*v*v))


def orbit(t, s):
    r3 = (s[0]**2 + s[1]**2)**1.5
    return [s[2], s[3], -s[0]/r3, -s[1]/r3]


s = solve_ivp(orbit, (0, 2000/v), [-1000, L, v, 0], method="DOP853",
              rtol=1e-9, atol=1e-10, max_step=1.0).y[:, -1]
assert abs(abs(np.arctan2(s[3], s[2]))/deflect - 1) < 1e-2

# Drude medium: field factor 1/eps against time integration
wp_eV, damp_eV = 20.0, 12.0
wp, damp = wp_eV/HARTREE, damp_eV/HARTREE
eps = 1 - wp**2/(w*(w + 1j*damp))
t_end, period = 150.0, 2*np.pi/w
ts = t_end - period + period*np.arange(200)/200
med = solve_ivp(lambda t, p: [p[1], wp**2*(np.cos(w*t)-p[0]) - damp*p[1]],
                (0, t_end), [0, 0], t_eval=ts, method="DOP853",
                rtol=1e-9, atol=1e-11)
field = np.cos(w*ts) - med.y[0]
assert abs(abs(2*np.mean(field*np.exp(1j*w*ts)))*abs(eps) - 1) < 1e-4

# Plasmon energy at finite wavevector from the electron-gas response
kF = (3*np.pi**2 * wp**2/(4*np.pi))**(1/3)


def plasmon(qq):
    def eps_gas(om):
        def f(u):
            d = u*qq + qq*qq/2
            return (kF**2 - u*u) * 2*d/(om*om - d*d)
        chi = quad(f, -kF, kF, epsabs=1e-13)[0] / (4*np.pi**2)
        return 1 - 4*np.pi*chi/qq**2
    return brentq(eps_gas, 0.9*wp, 1.5*wp)


assert abs(plasmon(0.02)/wp - 1) < 1e-3
plasmon_shift = (plasmon(qz) - wp) * HARTREE


# Ethane, staggered, RHF/6-31G(d): C-C length, C-H length, H-C-C angle
def ethane(par):
    d, r, a = par
    xyz = [[0, 0, d/2], [0, 0, -d/2]]
    for side, start in ((1, 0), (-1, np.pi/3)):
        for n in range(3):
            ph = start + 2*np.pi*n/3
            xyz.append([r*np.sin(a)*np.cos(ph), r*np.sin(a)*np.sin(ph),
                        side*(d/2 - r*np.cos(a))])
    return np.array(xyz)


def solve_ethane(par):
    atoms = list(zip(["C", "C"] + ["H"]*6, ethane(par).tolist()))
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def energy_gradient(par):
    mf = solve_ethane(par)
    g = mf.nuc_grad_method().kernel()
    out = []
    for i in range(3):
        h = np.zeros(3)
        h[i] = 1e-4
        out.append(np.sum(g*(ethane(par+h) - ethane(par-h))) / 2e-4)
    return mf.e_tot, np.array(out)


opt = minimize(energy_gradient, [2.9, 2.06, 1.94], jac=True, method="BFGS",
               options={"gtol": 3e-4, "maxiter": 15})
assert np.max(np.abs(opt.jac)) < 1e-3
cc, ch = opt.x[:2]
step = np.array([0.05, 0, 0])
e_lo, e_hi = (solve_ethane(opt.x + s_).e_tot for s_ in (-step, step))
assert e_lo > opt.fun and e_hi > opt.fun
vertex = 0.05*(e_lo - e_hi)/(2*(e_lo + e_hi - 2*opt.fun))
assert abs(vertex) < 0.01  # scan minimum agrees with gradient minimum
assert 0.5 < L/cc < 2      # meaning given here to "comparable"

gamma = 1 + E0/C_AU**2
v_rel = C_AU*np.sqrt(1 - 1/gamma**2)
photon = const.h*const.c/(13.5e-9*const.e)

print(f"photon energy at 13.5 nm: {photon:.1f} eV")
print(f"photon energy minus electron energy: {photon-E0_eV:.1f} eV")
print(f"electron energy: {E0_eV:.0f} eV; loss: {loss_eV:.0f} eV")
print(f"incident speed: {v_si:.4e} m/s = {v:.4f} a.u.")
print(f"angular frequency: {w_si:.4e} rad/s = {w:.4f} a.u.")
print(f"L = v/omega: {L:.3f} bohr = {L*BOHR:.4f} nm")
for e in (10.0, 30.0):
    print(f"v/omega for loss {e:.0f} eV: {v/(e/HARTREE)*BOHR:.3f} nm")
print(f"k0, k1: {k0:.4f}, {k1:.4f} a.u.")
print(f"q_min: {qmin:.4f} a.u.; 1/q_min: {BOHR/qmin:.4f} nm")
print(f"omega/v: {qz:.4f} a.u.")
print(f"angle where p = omega/v: {np.degrees(np.arcsin(qz/k1)):.2f} deg")
print(f"recoil factor at 0, 90 deg: {smooth[0]:.3f}, {smooth[-1]:.3f}")
print(f"K0(1), K1(1): {besk0(1):.4f}, {besk1(1):.4f}")
print(f"point-dipole P at b = L: {p_dipole(L):.4f}")
print(f"driven-oscillator quanta at b = L: {quanta:.4f}")
print(f"first-order finite-size P at b = L: {p_finite(L)[0]:.4f}")
print(f"point-dipole ratio P(2L)/P(L): {p_dipole(2*L)/p_dipole(L):.4f}")
print(f"largest first-order finite-size P: {P.max():.3f}")
print(f"  at b = {b_grid[P.argmax()]*BOHR:.3f} nm")
print(f"first-order straight-line cross-section: {sigma*BOHR**2:.5f} nm^2")
print(f"exact-kinematics Born value: {sigma_born*BOHR**2:.5f} nm^2")
print(f"first-order straight-line median b: {b_median*BOHR:.3f} nm")
print(f"first-order straight-line fraction beyond L: {beyond(L):.3f}")
print(f"first-order straight-line fraction beyond C-C: {beyond(cc):.3f}")
print(f"ethane C-C, RHF/6-31G(d): {cc*BOHR:.4f} nm")
print(f"ethane C-H, RHF/6-31G(d): {ch*BOHR:.4f} nm")
print(f"L / C-C: {L/cc:.3f}; L / C-H: {L/ch:.3f}")
print(f"(1/q_min) / C-C: {1/(qmin*cc):.3f}")
print(f"relativistic change of speed: {100*(v_rel/v-1):.4f} %")
print(f"de Broglie wavelength: {2*np.pi/k0*BOHR:.4f} nm")
print(f"deflection by unit charge at b = L: {np.degrees(deflect):.2f} deg")
print(f"exchange/direct Coulomb-factor ratio at q_min: {(qmin/k0)**2:.4f}")
print(f"Drude plasmon energy, damping: {wp_eV:.0f}, {damp_eV:.0f} eV")
print(f"Drude eps at loss: {eps.real:.3f} + {eps.imag:.3f} i")
print(f"field factor |1/eps|: {1/abs(eps):.3f}")
print(f"intensity factor |1/eps|^2: {1/abs(eps)**2:.3f}")
print(f"plasmon shift at wavevector 1/L: {plasmon_shift:.2f} eV")
print("all tests passed")
```

Running it gives:

```
photon energy at 13.5 nm: 91.8 eV
photon energy minus electron energy: 11.8 eV
electron energy: 80 eV; loss: 20 eV
incident speed: 5.3048e+06 m/s = 2.4248 a.u.
angular frequency: 3.0385e+16 rad/s = 0.7350 a.u.
L = v/omega: 3.299 bohr = 0.1746 nm
v/omega for loss 10 eV: 0.349 nm
v/omega for loss 30 eV: 0.116 nm
k0, k1: 2.4248, 2.1000 a.u.
q_min: 0.3249 a.u.; 1/q_min: 0.1629 nm
omega/v: 0.3031 a.u.
angle where p = omega/v: 8.30 deg
recoil factor at 0, 90 deg: 0.871, 0.437
K0(1), K1(1): 0.4210, 0.6019
point-dipole P at b = L: 0.0229
driven-oscillator quanta at b = L: 0.0229
first-order finite-size P at b = L: 0.0229
point-dipole ratio P(2L)/P(L): 0.0603
largest first-order finite-size P: 0.152
  at b = 0.054 nm
first-order straight-line cross-section: 0.00919 nm^2
exact-kinematics Born value: 0.00866 nm^2
first-order straight-line median b: 0.109 nm
first-order straight-line fraction beyond L: 0.225
first-order straight-line fraction beyond C-C: 0.294
ethane C-C, RHF/6-31G(d): 0.1527 nm
ethane C-H, RHF/6-31G(d): 0.1086 nm
L / C-C: 1.143; L / C-H: 1.608
(1/q_min) / C-C: 1.067
relativistic change of speed: -0.0117 %
de Broglie wavelength: 0.1371 nm
deflection by unit charge at b = L: 5.90 deg
exchange/direct Coulomb-factor ratio at q_min: 0.0179
Drude plasmon energy, damping: 20, 12 eV
Drude eps at loss: 0.265 + 0.441 i
field factor |1/eps|: 1.944
intensity factor |1/eps|^2: 3.778
plasmon shift at wavevector 1/L: 1.23 eV
all tests passed
```
